\section*{Constraining a Local Moment Direction with a Quadratic Transverse Penalty}

\section{The result and its conditions}

Let $\mathbf m_i$ be the spin moment of atom $i$ and $\mathbf e_i$ the unit vector along which it is to be held. The part of the moment that violates the constraint is
\begin{equation}
\mathbf x_i=\mathbf m_i-\mathbf e_i(\mathbf e_i\cdot\mathbf m_i).
\end{equation}
Instead of minimising the electronic energy $E$, one minimises
\begin{equation}
F=E+P,\qquad P=\lambda\sum_i|\mathbf x_i|^2 .
\end{equation}
For large $\lambda$ the minimum has
\begin{equation}
\mathbf x_i\simeq-\frac{\mathbf g_i}{2\lambda},\qquad
\phi_i\simeq\frac{|\mathbf g_i|}{2\lambda m_i},\qquad
P\simeq\frac{1}{4\lambda}\sum_i|\mathbf g_i|^2 ,
\label{eq:result}
\end{equation}
where $\phi_i$ is the angle between moment and target, $m_i=|\mathbf m_i|$, and $\mathbf g_i$ is the gradient of the constrained energy with respect to $\mathbf x_i$ at $\mathbf x=0$. Misalignment and penalty energy both vanish as $1/\lambda$.

Three conditions belong to this statement. The moment must stay finite and the constrained energy must be smooth near $\mathbf x=0$. The gradient must be nonzero; if there is no torque, the coefficient of $1/\lambda$ is zero. And the solution must lie on the branch with $\mathbf m_i\cdot\mathbf e_i>0$, because $P$ does not change when $\mathbf m_i$ is reversed.

Moments are in Bohr magnetons ($\mu_{\rm B}$), energies in eV per cell, and $\lambda$ in eV/$\mu_{\rm B}^2$.

\section{From a starting guess to a penalty}

The simplest attempt is to start the self-consistent calculation with the moments in the desired directions. Nothing then holds them. Unless the chosen arrangement is stationary, the energy has a slope with respect to the directions, and minimisation follows it away from the target. A restoring term is needed, and it should leave the length of the moment free, since the length is a result of the calculation. This is why the penalty contains $\mathbf x_i$ and not $\mathbf m_i$ minus a prescribed vector.

To find how well the penalty works, carry out the minimisation in two stages. Let $W(\mathbf x)$ be the lowest $E$ on the chosen branch among states with prescribed transverse components $\mathbf x=(\mathbf x_1,\mathbf x_2,\dots)$, all else being free. On that set of states $P$ is constant, so
\begin{equation}
F_{\min}=\min_{\mathbf x}\left[W(\mathbf x)+\lambda|\mathbf x|^2\right].
\end{equation}
Near the target,
\begin{equation}
W(\mathbf x)=W_0+\mathbf g\cdot\mathbf x+\tfrac12\,\mathbf x\cdot K\mathbf x+O(|\mathbf x|^3),
\end{equation}
with $W_0$ the energy under the exact constraint and $K$ the matrix of second derivatives. Setting the derivative of the bracket to zero gives
\begin{equation}
(2\lambda+K)\mathbf x=-\mathbf g+O(|\mathbf x|^2).
\end{equation}
The solution is of order $1/\lambda$, so the neglected term is of order $1/\lambda^2$, and division by $2\lambda$ makes it $1/\lambda^3$. Expanding the inverse,
\begin{equation}
\mathbf x=-\frac{\mathbf g}{2\lambda}+\frac{K\mathbf g}{4\lambda^2}+O(\lambda^{-3}).
\label{eq:x}
\end{equation}
The first term is the claimed law. The angle obeys $\tan\phi_i=|\mathbf x_i|/(\mathbf m_i\cdot\mathbf e_i)$, which to leading order is $|\mathbf x_i|/m_i$. The stationary point is a minimum if $2\lambda+K$ is positive definite, which a large enough $\lambda$ ensures.

The penalty field, on the other hand, does not vanish: $2\lambda\mathbf x_i\to-\mathbf g_i$. A spring of stiffness $2\lambda$ balances a fixed force $-\mathbf g_i$, so its extension shrinks as its stiffness grows while its tension stays the same. This will matter for the solver.

\section{The energy error and its removal}

Squaring (\ref{eq:x}) and multiplying by $\lambda$,
\begin{equation}
P=\frac{|\mathbf g|^2}{4\lambda}-\frac{\mathbf g\cdot K\mathbf g}{4\lambda^2}+O(\lambda^{-3}).
\label{eq:P}
\end{equation}
In $E=W(\mathbf x)$ the linear term gives $-|\mathbf g|^2/2\lambda+\mathbf g\cdot K\mathbf g/4\lambda^2$, and the quadratic term adds $\mathbf g\cdot K\mathbf g/8\lambda^2$:
\begin{equation}
E=W_0-\frac{|\mathbf g|^2}{2\lambda}+\frac{3\,\mathbf g\cdot K\mathbf g}{8\lambda^2}+O(\lambda^{-3}).
\end{equation}
The two sums of interest are therefore
\begin{align}
F=E+P&=W_0-\frac{|\mathbf g|^2}{4\lambda}+\frac{\mathbf g\cdot K\mathbf g}{8\lambda^2}+O(\lambda^{-3}),\\
F+P&=W_0-\frac{\mathbf g\cdot K\mathbf g}{8\lambda^2}+O(\lambda^{-3}).
\label{eq:corr}
\end{align}
Dropping the penalty from the reported energy is thus the wrong correction: it doubles the leading error. Adding $P$ a second time removes that error, at no cost, since $P$ is already known.

There is also a check that needs no exact constraint. When $\lambda$ changes, the state changes too, but $F$ is stationary with respect to the state, so only the explicit dependence survives:
\begin{equation}
\frac{dF_{\min}}{d\lambda}=\sum_i|\mathbf x_i|^2 .
\label{eq:hf}
\end{equation}

\section{Two moments: the gradient is a torque}

Take two equivalent atoms whose targets enclose an angle $\theta$, without spin--orbit coupling, and let $E_c(\theta)$ be the energy under the exact constraint. Write the energy of one moment as a function of its transverse part $x$ and parallel part $m_\parallel$. Since $m_\parallel$ is free, the derivative with respect to it is zero at $x=0$. Turning the moment outward by $\delta$ changes $x$ by $m\delta$, and any accompanying change of length costs nothing to first order. Turning one moment by $\delta$ changes $\theta$ by $\delta$, so
\begin{equation}
\frac{dE_c}{d\theta}=m\,g,\qquad g=\frac1m\frac{dE_c}{d\theta}.
\end{equation}
A tilt out of the common plane changes $\theta$ in second order only, so that component of the gradient is zero. With $\tau=dE_c/d\theta$ and two equal contributions to $|\mathbf g|^2$,
\begin{equation}
\phi\simeq\frac{|\tau|}{2\lambda m^2},\qquad
P\simeq\frac{1}{4\lambda}\,\frac{2\tau^2}{m^2}=\frac{\tau^2}{2\lambda m^2}.
\label{eq:two}
\end{equation}

The energy error is not a harmless constant. Suppose $E_c(\theta)=\text{const}+\tfrac12A\cos\theta$, where $A$ is the energy of the parallel state minus that of the antiparallel one. Then $\tau=-\tfrac12A\sin\theta$, and the uncorrected $F$ contains
\begin{equation}
-P\simeq-\frac{A^2}{8\lambda m^2}\sin^2\theta .
\label{eq:false}
\end{equation}
Since $\sin^2\theta=1-\cos^2\theta$, a scan of $\theta$ at fixed $\lambda$ would show a biquadratic coupling that comes from the penalty. This is a reason to use (\ref{eq:corr}) when small angular terms are wanted.

The same form of $E_c$ shows when $\lambda$ is too small. If both moments tilt out of plane by $\delta_1,\delta_2$, their cosine becomes $\cos\theta\,[1-\tfrac12(\delta_1^2+\delta_2^2)]+\delta_1\delta_2$ to second order. For $\delta_1=-\delta_2=\delta$ the energy changes by $-\tfrac12A(1+\cos\theta)\delta^2$, while the penalty rises by $2\lambda m^2\delta^2$. For $A>0$, the aligned arrangement resists this tilt only if
\begin{equation}
\lambda>\frac{A(1+\cos\theta)}{4m^2}.
\label{eq:min}
\end{equation}
The demand is greatest near the parallel arrangement, which is then the energy maximum. At intermediate angles and such a small $\lambda$, the torque turns the moments far from their targets within the plane, so the inequality tests the target arrangement and not the minimum actually reached.

\section{Why a very large penalty is also wrong}

The $1/\lambda$ law seems to invite an enormous $\lambda$. The obstacle is self-consistency. Consider a mean-field energy
\begin{equation}
E=\langle T\rangle-\frac I4\sum_i|\mathbf m_i|^2,
\end{equation}
with $T$ the spin-independent hopping and $I$ the Stoner parameter. Vary the occupied states. The interaction contributes $-\tfrac12I\,\mathbf m_i\cdot\delta\mathbf m_i$. The penalty contributes $2\lambda\,\mathbf x_i\cdot\delta\mathbf x_i=2\lambda\,\mathbf x_i\cdot\delta\mathbf m_i$, because $\mathbf x_i$ is perpendicular to $\mathbf e_i$. The one-electron Hamiltonian is then $T+\sum_i\mathbf h_i\cdot\boldsymbol\sigma$ with
\begin{equation}
\mathbf h_i=-\tfrac12 I\,\mathbf m_i+2\lambda\,\mathbf x_i .
\label{eq:h}
\end{equation}
A moment lowers its energy by pointing against $\mathbf h_i$, so the second term pushes $\mathbf x_i$ back towards zero.

In the usual iteration, an input moment fixes $\mathbf h_i$, diagonalisation yields an output moment, and a fraction $\alpha$ of the output is mixed into the input. Let the input carry a small transverse error $\delta\mathbf m$. By (\ref{eq:h}) the field changes by $(2\lambda-\tfrac12I)\,\delta\mathbf m$. The output follows the field: if all fields turn rigidly, the moments turn with them, since $T$ does not depend on spin. A turn by a small angle $\chi$ changes the field by $|\mathbf h|\chi$ and the moment by $m\chi$ in the opposite sense. With $|\mathbf h|\simeq\tfrac12Im$, the response is $-m/|\mathbf h|\simeq-2/I$. The error in the output is therefore multiplied by
\begin{equation}
-\frac2I\left(2\lambda-\frac I2\right)=1-\frac{4\lambda}{I},
\end{equation}
and after mixing by
\begin{equation}
(1-\alpha)+\alpha\left(1-\frac{4\lambda}I\right)=1-\frac{4\lambda\alpha}{I}.
\end{equation}
Its magnitude is below one if
\begin{equation}
\alpha<\alpha_c\simeq\frac{I}{2\lambda}.
\label{eq:alpha}
\end{equation}
For turns of one moment relative to another, hopping modifies the response, so this is an estimate.

With one $\alpha$ for all components, the well-behaved ones now suffer. A component whose output hardly depends on its input has its error reduced by $1-\alpha$ per step, so the number of steps grows in proportion to $\lambda$. Accuracy in angle is bought at the price of iterations.

Replacing the penalty by a fixed transverse field of the right size does not cure this. The factor $2\lambda$ then drops out of the response, and the multiplier becomes $(-2/I)(-I/2)=1$. At this level of estimate a transverse error neither grows nor decays; the neglected effect of hopping on the response then decides, and it can make the error grow slowly.

\section{A solver that tolerates stiffness}

The moment is a poor unknown, because a tiny $\mathbf x_i$ is multiplied by a large number. The field stays finite, so take $\mathbf h_i$ as the unknown and let $\mathbf m_i(\mathbf h)$ follow from diagonalisation. Splitting (\ref{eq:h}) along and across $\mathbf e_i$, and dividing the second part by $2\lambda$, gives
\begin{align}
\left(\mathbf h_i+\tfrac12I\,\mathbf m_i\right)_\parallel&=0,\\
\mathbf x_i-\frac1{2\lambda}\left(\mathbf h_i+\tfrac12I\,\mathbf m_i\right)_\perp&=0.
\label{eq:solve}
\end{align}
These are six equations for two atoms, suited to a Newton-type root finder. Insert the response $\delta\mathbf m=-(2/I)\,\delta\mathbf h$ for a transverse change. The bracket in (\ref{eq:solve}) becomes $\delta\mathbf h-\delta\mathbf h=0$, and the left side changes by $-(2/I)\,\delta\mathbf h$, whatever the value of $\lambda$. The stiffness has left the linearised problem, to the accuracy of that response. One can even set $1/(2\lambda)=0$, which gives the exact constraint $\mathbf x_i=0$ and hence $W_0$.

If an existing code offers the penalty with ordinary mixing, the following procedure uses the results above.
\begin{enumerate}
\item Converge at a modest $\lambda_0$, with $\alpha$ well below the estimate (\ref{eq:alpha}), since the true limit can be somewhat lower, and measure the angle $\phi_0$.
\item For a wanted angle $\phi_*$, set $\lambda_1=\lambda_0\phi_0/\phi_*$, reduce $\alpha$ accordingly, and reconverge from the previous solution.
\item Check that $\mathbf m_i\cdot\mathbf e_i>0$ and that the moment has not collapsed.
\item Report $F+P$ as the constrained energy.
\end{enumerate}

\section{A manganese plane held at 150 degrees}

The example is a square lattice with two magnetic atoms per cell, five equal half-filled $d$ channels, nearest-neighbour hopping $0.25$ eV and $I=0.80$ eV. The ground state is antiparallel; the targets enclose $150^\circ$. The exact constraint gives $m=4.858\,\mu_{\rm B}$, and differentiating its energy gives $\tau=-0.1411$ eV/rad. The sign says that the moments want to open further. From (\ref{eq:two}),
\begin{align}
\lambda\phi&=\frac{0.1411}{2(4.858)^2}=2.99\times10^{-3}\ \text{rad}\,\frac{\text{eV}}{\mu_{\rm B}^2}
=0.171^\circ\,\frac{\text{eV}}{\mu_{\rm B}^2},\\
\lambda P&=\frac{(0.1411)^2}{2(4.858)^2}\ \frac{\text{eV}^2}{\mu_{\rm B}^2}
=0.422\ \text{meV}\,\frac{\text{eV}}{\mu_{\rm B}^2}.
\end{align}
The penalised calculation at $\lambda=16$ gives $0.171$ and $0.421$ in the same units. Between $\lambda=8$ and $16$ the logarithmic slopes are $-0.999$ for the angle and $-0.998$ for $P$.

The small deviations can be read as well. At $\lambda=1$ the corrected energy $F+P$ lies $4.35\times10^{-3}$ meV below $W_0$. With $|\mathbf g|^2=2(0.02904)^2=1.687\times10^{-3}$ eV$^2/\mu_{\rm B}^2$, equation (\ref{eq:corr}) gives a curvature along $\mathbf g$ of $8(4.35\times10^{-6})/(1.687\times10^{-3})=0.021$ eV/$\mu_{\rm B}^2$. By (\ref{eq:P}), $P$ should then fall short of its leading term by the fraction $K/\lambda=2.1\%$. The computed $0.413$ meV against $0.422$ meV is short by $2.1\%$. Doubling $\lambda$ from 1 to 2 reduces the corrected error by a factor $3.96$, close to the $4$ of a second-order error. At $\lambda=2$, both sides of (\ref{eq:hf}) are $1.043\times10^{-4}\,\mu_{\rm B}^2$.

The mixing limit at $\lambda=2$ is estimated as $0.80/4=0.200$; the numerical Jacobian of the iteration gives $0.199$. Started from a small random error, 40 steps at $0.9$ of the limit reduce it to $3\times10^{-4}$ of its size, and 40 steps at $1.1$ of the limit enlarge it 900 times. With $\alpha=0.1$, ordinary mixing reaches the same moments as the field solver within rounding error.

To obtain $0.1^\circ$, start from $\phi_0=0.3354^\circ$ at $\lambda_0=0.5$. The rule gives $\lambda_1=0.5\times3.354=1.68$, and the angle reached is $0.101^\circ$. There $P=0.248$ meV, which is nearly the error of $F$; after the correction $1.6\times10^{-3}$ meV remains. Condition (\ref{eq:min}) is far from active: with $A=0.613$ eV its largest value, at $\theta=0$, is of order $0.01$ eV/$\mu_{\rm B}^2$.

The excluded cases appear too. With an antiparallel target, $\lambda=2$ and a start from tilted fields, the transverse moments fall below $10^{-7}\,\mu_{\rm B}$: no torque, no residual. With the $150^\circ$ targets and the first moment initially reversed, the iteration converges to $\mathbf m_1\cdot\mathbf e_1=-4.99\,\mu_{\rm B}$. Its penalty is only $0.29$ meV, yet it lies $0.53$ eV above the intended solution. A small penalty alone does not certify the direction.

\section{What this says about a real pinning layer}

The parameters give a moment and a mean-field exchange scale of roughly the size found in PtMn, an antiferromagnet used to pin a reference layer in magnetic tunnel junctions; they do not describe its band structure. Its manganese moment is roughly $4\,\mu_{\rm B}$ and it orders near roughly 1000 K; the model has $4.9\,\mu_{\rm B}$ and a classical mean-field ordering temperature of about 1190 K, taken from the difference between the parallel and antiparallel energies; the curvature at the ground state would give about 10\% less. This temperature only measures the strength of the exchange: an isolated plane with isotropic spins, as here, has no long-range magnetic order at any nonzero temperature. The model's gap of $3.7$ eV is far from reality, since PtMn is a metal. Adding a filled platinum-like band, with hopping $0.3$ eV and level $-3$ eV, lowers the torque to $0.092$ eV/rad in magnitude, a change of $35\%$. The coefficient moves but the law holds: at $\lambda=16$ the angle is $0.00706^\circ$ and (\ref{eq:two}) gives $0.00707^\circ$. The effect of metallic states at the Fermi level is not sized here.

Second-neighbour hopping of $0.075$ eV leaves the torque unchanged to the printed digits. It adds the same energy to both atoms and both spins at each wave vector, so it alters neither the states nor, while the gap is open, their filling. This insensitivity belongs to the half-filled, gapped model and should not be carried over to the metal.

A rough anisotropy of 1 meV per cell is $0.7\%$ of the torque scale. Temperature matters more: for one moment in the field of fixed neighbours, the small-angle estimate of the root-mean-square thermal tilt at 300 K is about $24^\circ$. An accuracy of $0.1^\circ$ therefore describes a point on the zero-temperature energy surface, from which exchange parameters can be extracted, and not the direction of an atom in a working device. The numerical output follows.

\section*{Table of computed values}
\begin{verbatim}
hopping 0.25 eV, Stoner parameter 0.80 eV, channels 5
target angle between moments: 150.0 deg
exact constraint: moment 4.8578 muB, gap 3.739 eV
exact constraint: energy -10.575643 eV per cell
torque dE_c/dtheta: -0.14105 eV/rad
transverse gradient per site: 0.02904 eV/muB
lam eV/muB^2 | angle deg | P meV | Ec-Etot meV | Ec-(Etot+P) meV
  0.5 | 0.33542 | 0.80861 | 0.82568 | 1.707e-02
  1.0 | 0.16946 | 0.41280 | 0.41715 | 4.351e-03
  2.0 | 0.08517 | 0.20857 | 0.20967 | 1.098e-03
  4.0 | 0.04270 | 0.10483 | 0.10511 | 2.760e-04
  8.0 | 0.02138 | 0.05255 | 0.05262 | 6.916e-05
 16.0 | 0.01070 | 0.02631 | 0.02633 | 1.731e-05
lam*angle: predicted 0.17123, found at largest lam 0.17112 deg eV/muB^2
lam*P: predicted 0.42154, found at largest lam 0.42099 meV eV/muB^2
log-log slopes, last doubling: angle -0.9991, P -0.9981
corrected-energy error, lam=1 over lam=2: 3.961
lam=2: dEtot/dlam 1.04294e-04, sum|x|^2 1.04284e-04 muB^2
lam=2: largest moment difference, mixing vs field solver: 4.4e-14 muB
lam=2: mixing limit 0.1993 (Jacobian), I/(2 lam) 0.2000
error factor after 40 steps: 3.0e-04 at 0.9 of limit, 9.0e+02 at 1.1
reversed start, lam=2: m1.e1 -4.9865 muB, P 0.2858 meV
reversed branch lies 0.5303 eV above the intended one
for 0.1 deg: lam 1.6771 eV/muB^2, reached 0.10147 deg
  there P 0.2482 meV, mixing limit I/(2 lam) 0.2385
  there Ec-(Etot+P) 1.56e-03 meV
parallel minus antiparallel energy: 0.6132 eV per cell
classical mean-field ordering temperature: 1186 K
neglected thermal tilt at 300 K (rms, small-angle): 23.5 deg
gap/(2kT) at 300 K: 72.3 (kT 25.85 meV)
with second-neighbour hopping 0.075 eV: torque -0.14105 eV/rad
with filled Pt-like band (hop 0.3 eV, level -3.0 eV):
  torque -0.09235 eV/rad, moment 4.8376 muB, gap 3.346 eV
  angle at lam=16: found 0.007063, law 0.007066 deg
rough anisotropy 1.0 meV over torque: 0.71 percent
\end{verbatim}
